# Fourier-space elastic relaxation of a gently rough strained film: verification in Python

```python
# RESULT UNDER TEST
# A solid fills z < h(x,y), with small slopes and uniform in-plane film stress sigma0.
# Its elastic relaxation energy at fixed volume is
#     E = -(A/2) sum_{k != 0} conj(t_k) . G(k) . t_k ,   t_k = i sigma0 k h_k ,
# where A is the cell area, h_k the Fourier amplitude of the height, t_k the effective
# surface traction and G(k) = Ghat(direction)/|k| the surface compliance of the half-space.
# The k = 0 traction (net force) must vanish; the k = 0 displacement is a free rigid shift.
# A positive definite stiffness C makes every G(k) positive definite; the converse fails.
# Units: nm, GPa; hence 1 GPa nm = 1 J/m^2 and 1 GPa nm^3 = 1e-18 J.
import numpy as np
from scipy import constants
from scipy.linalg import schur, expm
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

EV_PER_UNIT = 1e-18 / constants.e
NORMAL = np.array([0.0, 0.0, 1.0])


def cubic_stiffness(c11, c12, c44):
    d = np.eye(3)
    C = c12 * np.einsum('ij,kl->ijkl', d, d)
    C += c44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    for a in range(3):
        C[a, a, a, a] += c11 - c12 - 2 * c44
    return C


def isotropic_stiffness(mu, lam):
    return cubic_stiffness(lam + 2 * mu, lam, mu)


def stiffness_eigenvalues(C):
    """Eigenvalues of C acting on symmetric strains (orthonormal strain basis)."""
    basis = []
    for a in range(3):
        for b in range(a, 3):
            e = np.zeros((3, 3))
            e[a, b] = e[b, a] = 1.0
            basis.append(e / np.linalg.norm(e))
    basis = np.array(basis)
    return np.linalg.eigvalsh(np.einsum('aij,ijkl,bkl->ab', basis, C, basis))


def depth_matrix(C, angle):
    """d/d(kz) of the state (displacement, traction/k) for a wave along angle."""
    m = np.array([np.cos(angle), np.sin(angle), 0.0])
    Q = np.einsum('ijkl,j,l->ik', C, m, m)
    R = np.einsum('ijkl,j,l->ik', C, m, NORMAL)
    T_inv = np.linalg.inv(np.einsum('ijkl,j,l->ik', C, NORMAL, NORMAL))
    return np.block([[-1j * T_inv @ R.T, T_inv + 0j],
                     [Q - R @ T_inv @ R.T + 0j, -1j * R @ T_inv]])


def decaying_subspace(C, angle):
    block, vectors, count = schur(depth_matrix(C, angle), output='complex', sort='rhp')
    assert count == 3
    return block[:3, :3], vectors[:, :3]


def unit_compliance(C, angle):
    """|k| G(k), in 1/GPa."""
    _, v = decaying_subspace(C, angle)
    return v[:3] @ np.linalg.inv(v[3:])


def longitudinal(C, angle):
    m = np.array([np.cos(angle), np.sin(angle), 0.0])
    return (m @ unit_compliance(C, angle) @ m).real


def wavenumbers(n, cell):
    return 2 * np.pi * np.fft.fftfreq(n, cell / n)


def gradient(field, cell):
    k = wavenumbers(field.shape[0], cell)
    fk = np.fft.fft2(field)
    return np.array([np.fft.ifft2(1j * k[:, None] * fk).real,
                     np.fft.ifft2(1j * k[None, :] * fk).real])


def relax_surface(traction, cell, C):
    """Displacement, energy and smallest eigenvalue of |k|G; refuses a net force."""
    if stiffness_eigenvalues(C)[0] <= 0:
        raise ValueError('strain energy is not positive')
    if np.linalg.norm(traction.mean(axis=(1, 2))) > 1e-10 * np.abs(traction).max():
        raise ValueError('net force on the half-space')
    n = traction.shape[1]
    assert n % 2 == 1                      # an odd grid has no Nyquist mode
    k = wavenumbers(n, cell)
    tk = np.fft.fft2(traction, axes=(1, 2)) / n**2
    uk = np.zeros_like(tk)                 # the k = 0 displacement stays zero
    energy, smallest = 0.0, np.inf
    for a in range(n):
        for b in range(n):
            if a == 0 and b == 0:
                continue
            Ghat = unit_compliance(C, np.arctan2(k[b], k[a]))
            smallest = min(smallest, np.linalg.eigvalsh(Ghat)[0])
            uk[:, a, b] = Ghat @ tk[:, a, b] / np.hypot(k[a], k[b])
            energy -= 0.5 * cell**2 * np.vdot(tk[:, a, b], uk[:, a, b]).real
    u = np.fft.ifft2(uk, axes=(1, 2)) * n**2
    assert np.abs(u.imag).max() < 1e-9 * np.abs(u.real).max()
    return u.real, energy, smallest


def gaussian_mound(n, cell, height, width):
    x = (np.arange(n) - n // 2) * cell / n
    return height * np.exp(-(x[:, None]**2 + x[None, :]**2) / (2 * width**2))


def film_traction(h, cell, sigma0):
    g = gradient(h, cell)
    return np.array([sigma0 * g[0], sigma0 * g[1], np.zeros_like(h)])


def fem_once(slope, n, wavelength, film, moduli, sigma0, buffer_factor):
    """Minimum elastic energy per area of a corrugated solid, plane strain along [100]."""
    c11, c12, c44 = moduli
    amplitude = slope * wavelength / (2 * np.pi)
    i, j = [q.ravel() for q in np.meshgrid(np.arange(n), np.arange(n), indexing='ij')]
    ci = np.stack([i, i + 1, i + 1, i], axis=1)
    cj = np.stack([j, j, j + 1, j + 1], axis=1)
    x = ci * wavelength / n
    flat = cj * wavelength / n - wavelength
    z = flat + amplitude * np.cos(2 * np.pi * x / wavelength) * np.clip(1 + flat / film, 0, None)
    node = (ci % n) * (n + 1) + cj
    dof = np.stack([2 * node, 2 * node + 1], axis=2).reshape(-1, 8)
    in_film = flat.mean(axis=1) > -film
    factor = np.where(in_film, 1.0, buffer_factor)
    D = np.array([[c11, c12, 0], [c12, c11, 0], [0, 0, c44]], dtype=float)
    K = np.zeros((n * n, 8, 8))
    F = np.zeros((n * n, 8))
    for a in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        for b in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            Na = 0.25 * np.array([-(1 - b), 1 - b, 1 + b, -(1 + b)])
            Nb = 0.25 * np.array([-(1 - a), -(1 + a), 1 + a, 1 - a])
            xa, xb, za, zb = x @ Na, x @ Nb, z @ Na, z @ Nb
            det = xa * zb - xb * za
            Nx = (zb[:, None] * Na - za[:, None] * Nb) / det[:, None]
            Nz = (xa[:, None] * Nb - xb[:, None] * Na) / det[:, None]
            B = np.zeros((n * n, 3, 8))
            B[:, 0, 0::2] = Nx
            B[:, 1, 1::2] = Nz
            B[:, 2, 0::2] = Nz
            B[:, 2, 1::2] = Nx
            K += (det * factor)[:, None, None] * (B.transpose(0, 2, 1) @ D @ B)
            F[:, 0::2] -= sigma0 * (det * in_film)[:, None] * Nx
    size = 2 * n * (n + 1)
    rows, cols = np.repeat(dof, 8, axis=1).ravel(), np.tile(dof, (1, 8)).ravel()
    matrix = coo_matrix((K.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    force = np.bincount(dof.ravel(), weights=F.ravel(), minlength=size)
    free = np.flatnonzero((np.arange(size) // 2) % (n + 1) > 0)   # bottom row clamped
    u = spsolve(matrix[free][:, free].tocsc(), force[free])
    return -0.5 * force[free] @ u / wavelength


def fem_energy(slope, wavelength, film, moduli, sigma0, buffer_factor=1.0):
    coarse = fem_once(slope, 32, wavelength, film, moduli, sigma0, buffer_factor)
    fine = fem_once(slope, 64, wavelength, film, moduli, sigma0, buffer_factor)
    return (4 * fine - coarse) / 3         # removes the leading mesh error


# ---------------- inputs of the worked example (rough, round values for Ge) -------------
c11, c12, c44 = moduli = (130.0, 50.0, 67.0)
misfit, gamma, film = -0.01, 1.0, 30.0
cell, height, width, n_grid = 600.0, 5.0, 60.0, 45
wave_test = 240.0
C = cubic_stiffness(*moduli)
biaxial = c11 + c12 - 2 * c12**2 / c11
sigma0 = biaxial * misfit

# biaxial modulus from the definition: strain the solid in plane, let the z stress vanish
e_zz = -(C[2, 2, 0, 0] + C[2, 2, 1, 1]) * misfit / C[2, 2, 2, 2]
stress = np.einsum('ijkl,kl->ij', C, np.diag([misfit, misfit, e_zz]))
assert np.allclose(stress, np.diag([sigma0, sigma0, 0]), atol=1e-12)

# ---------------- isotropic closed form against the decaying subspace -------------------
mu_t, nu_t, angle = 56.0, 0.2, 0.4
lam_t = 2 * mu_t * nu_t / (1 - 2 * nu_t)
C_iso = isotropic_stiffness(mu_t, lam_t)
m = np.array([np.cos(angle), np.sin(angle), 0.0])
p = np.array([-np.sin(angle), np.cos(angle), 0.0])
closed = ((1 - nu_t) * (np.outer(m, m) + np.outer(NORMAL, NORMAL)) + np.outer(p, p)
          - 0.5j * (1 - 2 * nu_t) * (np.outer(m, NORMAL) - np.outer(NORMAL, m))) / mu_t
assert np.allclose(unit_compliance(C_iso, angle), closed, rtol=0, atol=1e-9)
assert np.allclose(mu_t * np.linalg.eigvalsh(unit_compliance(C_iso, angle)),
                   np.sort([1.0, 0.5, (3 - 4 * nu_t) / 2]), atol=1e-7)


# ---------------- symmetry-plane formula for the cubic crystal --------------------------
def plane_formula(a11, a13, a33, a55):
    det = a11 * a33 - a13**2
    b11, b33, b13, b55 = a33 / det, a11 / det, -a13 / det, 1 / a55
    return np.sqrt(b11 * (2 * np.sqrt(b11 * b33) + 2 * b13 + b55))


g100, g110 = longitudinal(C, 0.0), longitudinal(C, np.pi / 4)
assert abs(g100 / plane_formula(c11, c12, c11, c44) - 1) < 1e-8
assert abs(g110 / plane_formula((c11 + c12) / 2 + c44, c12, c11, c44) - 1) < 1e-8
assert g100 > g110

# ---------------- stored energy by depth quadrature, and positivity ---------------------
block, v = decaying_subspace(C, angle)
N = depth_matrix(C, angle)
tau = np.array([0.7 + 0.2j, -0.3 + 0.5j, 0.4 - 0.6j])
start = np.linalg.solve(v[3:], tau)
nodes, weights = np.polynomial.legendre.leggauss(80)
stored = 0.0
for node, weight in zip(12.5 * (nodes - 1), 12.5 * weights):
    state = v @ expm(block * node) @ start
    grad_u = 1j * np.outer(state[:3], m) + np.outer((N @ state)[:3], NORMAL)
    stored += 0.5 * weight * np.einsum('ij,ijkl,kl->', grad_u.conj(), C, grad_u).real
work = 0.5 * np.vdot(tau, unit_compliance(C, angle) @ tau).real
assert stored > 0 and abs(stored / work - 1) < 1e-7

C_hidden, C_open = isotropic_stiffness(1.0, -0.75), isotropic_stiffness(1.0, -1.5)
hidden_C, hidden_G = stiffness_eigenvalues(C_hidden)[0], np.linalg.eigvalsh(unit_compliance(C_hidden, 0.0))[0]
open_C, open_G = stiffness_eigenvalues(C_open)[0], np.linalg.eigvalsh(unit_compliance(C_open, 0.0))[0]
assert hidden_C < 0 < hidden_G             # positive G does not certify C
assert open_C < 0 and open_G < 0


# ---------------- zero force: layer of finite depth, clamped below ----------------------
def layer_compliance(k, depth):
    E = expm(depth_matrix(C, angle) * k * depth)
    return E[:3, 3:] @ np.linalg.inv(E[3:, 3:]) / k


uniform = np.diag([1 / c44, 1 / c44, 1 / c11])
assert np.allclose(layer_compliance(1e-6, 1e3) / 1e3, uniform, atol=1e-2 / c44)
assert np.allclose(layer_compliance(1e-6, 2e3) / 2e3, uniform, atol=1e-2 / c44)
assert np.allclose(layer_compliance(1.0, 12.0), unit_compliance(C, angle), atol=1e-4 / c44)

# ---------------- FFT algorithm against a closed form plus a real-space lattice sum -----
L, s, H = 1.0, 0.08, 0.01
h_test = gaussian_mound(n_grid, L, H, s)
u_test, e_fft, _ = relax_surface(film_traction(h_test, L, -1.0), L, C_iso)
M = 200
ii, jj = np.meshgrid(np.arange(-M, M + 1), np.arange(-M, M + 1))
r2 = (ii**2 + jj**2).astype(float)
r2[M, M] = np.inf
lattice_sum = np.sum(r2**-1.5) + 8 * np.sin(np.pi / 4) / (M + 0.5)
g_iso = (1 - nu_t) / mu_t
volume = 2 * np.pi * s**2 * H
isolated = -g_iso * np.pi**1.5 / 4 * H**2 * s
images = g_iso * volume**2 * lattice_sum / (4 * np.pi * L**3)
assert abs(e_fft / (isolated + images) - 1) < 2e-3
assert abs(e_fft / isolated - 1) > 5e-3    # the image term is really resolved
divergence = (gradient(u_test[0], L)[0] + gradient(u_test[1], L)[1])[n_grid // 2, n_grid // 2]
assert abs(divergence / (g_iso * H * np.sqrt(np.pi / 2) / s) - 1) < 1e-2

# ---------------- corrugated solid by finite elements -----------------------------------
k_test = 2 * np.pi / wave_test
ratio = {}
for slope in (0.1, 0.2):
    small_slope = -sigma0**2 * g100 * k_test * (slope / k_test)**2 / 4
    ratio[slope] = fem_energy(slope, wave_test, film, moduli, sigma0) / small_slope
ratio_limit = (4 * ratio[0.1] - ratio[0.2]) / 3
assert abs(ratio_limit - 1) < 5e-3
stiffer = 1.07
small_slope = -sigma0**2 * g100 * k_test * (0.1 / k_test)**2 / 4
ratio_buffer = fem_energy(0.1, wave_test, film, moduli, sigma0, stiffer) / small_slope / ratio[0.1]
assert ratio_buffer < 1


# ---------------- neutral wavelength ----------------------------------------------------
def neutral_wavelength(stiffness, direction):
    plane = np.einsum('ijkl,kl->ij', stiffness, np.diag([misfit, misfit, e_zz]))[0, 0]
    return 2 * np.pi * gamma / (plane**2 * longitudinal(stiffness, direction))


lam100, lam110 = neutral_wavelength(C, 0.0), neutral_wavelength(C, np.pi / 4)
phase = 2 * np.pi * np.arange(400) / 400
extra_area = np.mean(np.sqrt(1 + (0.1 * np.sin(phase))**2)) - 1
totals = [fem_energy(0.1, f * lam100, f * lam100 / 8, moduli, sigma0) + gamma * extra_area
          for f in (0.8, 1.25)]
assert totals[0] > 0 > totals[1]

# ---------------- worked example: periodic array of mounds ------------------------------
h = gaussian_mound(n_grid, cell, height, width)
traction = film_traction(h, cell, sigma0)
u, e_elastic, smallest = relax_surface(traction, cell, C)
area_element = (cell / n_grid)**2
assert abs(-0.5 * np.sum(traction * u) * area_element / e_elastic - 1) < 1e-9
assert smallest > 0 and e_elastic < 0
refused = False
try:
    relax_surface(traction + 1e-3, cell, C)
except ValueError:
    refused = True
assert refused
slopes = gradient(h, cell)
e_surface = 0.5 * gamma * np.sum(slopes**2) * area_element
c = n_grid // 2
apex_strain = gradient(u[0], cell)[0][c, c]
apex_rise = u[2, c, c] - u[2, 0, 0]
assert apex_strain > 0 and apex_rise > 0
wafer, stray = 5e5, 1e-3
shift = stray * wafer / c44

# ---------------- sizes of neglected effects --------------------------------------------
surface_stress = 1.0
Ghat = unit_compliance(C, 0.0)
plain = np.array([1j * k_test * sigma0, 0, 0])
dressed = plain + np.array([0, 0, -k_test**2 * surface_stress])
stress_effect = (np.vdot(dressed, Ghat @ dressed) / np.vdot(plain, Ghat @ plain)).real - 1
softening = 0.05
lam_soft = neutral_wavelength((1 - softening) * C, 0.0)
mu_v = (c11 - c12 + 3 * c44) / 5
bulk = (c11 + 2 * c12) / 3
nu_v = (3 * bulk - 2 * mu_v) / (2 * (3 * bulk + mu_v))
burgers = 0.4
line = mu_v * burgers**2 * (1 - nu_v / 4) / (4 * np.pi * (1 - nu_v))
h_disl = brentq(lambda t: abs(sigma0) * burgers / 2 * t - line * (np.log(t / burgers) + 1), 1.0, 1e3)

print(f"Input C11, C12, C44 (rough Ge): {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Input misfit strain: {100 * misfit:.1f} %")
print(f"Input surface energy (rough): {gamma:.1f} J/m^2")
print(f"Input film thickness: {film:.0f} nm")
print(f"Input mound height, Gaussian width, cell side: {height:.0f}, {width:.0f}, {cell:.0f} nm")
print(f"Grid points per side: {n_grid}")
print(f"Biaxial modulus: {biaxial:.2f} GPa")
print(f"Film stress sigma0: {sigma0:.4f} GPa")
print("Stiffness eigenvalues: " + ", ".join(f"{q:.1f}" for q in stiffness_eigenvalues(C)) + " GPa")
print(f"Longitudinal compliance g along [100]: {g100:.6f} 1/GPa")
print(f"Longitudinal compliance g along [110]: {g110:.6f} 1/GPa")
print(f"Isotropic (Voigt) shear modulus, Poisson ratio: {mu_v:.2f} GPa, {nu_v:.4f}")
print(f"Isotropic (Voigt) compliance (1-nu)/mu: {(1 - nu_v) / mu_v:.6f} 1/GPa")
print(f"Neutral wavelength along [100]: {lam100:.1f} nm")
print(f"Neutral wavelength along [110]: {lam110:.1f} nm")
print(f"FEM total energy at 0.80 and 1.25 neutral wavelengths, slope 0.1: {totals[0]:.3e}, {totals[1]:.3e} J/m^2")
print(f"Stored energy by quadrature / half work of traction: {stored / work:.10f}")
print(f"Hidden case (mu=1, lambda=-0.75): lowest eigenvalue of C {hidden_C:.3f}, of |k|G {hidden_G:.3f} (model units)")
print(f"Open case (mu=1, lambda=-1.50): lowest eigenvalue of C {open_C:.3f}, of |k|G {open_G:.3f} (model units)")
print(f"Square lattice sum of 1/R^3: {lattice_sum:.4f}")
print(f"FFT energy / isolated-mound energy (test mound): {e_fft / isolated:.5f}")
print(f"FFT energy / (isolated + image) energy: {e_fft / (isolated + images):.5f}")
print(f"Mound: largest slope on grid: {np.sqrt((slopes**2).sum(axis=0)).max():.4f}")
print(f"Mound: largest traction: {1e3 * np.sqrt((traction**2).sum(axis=0)).max():.1f} MPa")
print(f"Mound: size of mean traction: {1e3 * np.linalg.norm(traction.mean(axis=(1, 2))):.1e} MPa")
print(f"Mound: lowest eigenvalue of |k|G over {n_grid**2 - 1} modes: {smallest:.6f} 1/GPa")
print(f"Mound: apex strain relief along x: {100 * apex_strain:.4f} %")
print(f"Mound: relief as share of misfit: {100 * apex_strain / abs(misfit):.1f} %")
print(f"Mound: apex rise relative to cell corner: {apex_rise:.4f} nm")
print(f"Mound: elastic relaxation energy: {e_elastic * EV_PER_UNIT:.1f} eV")
print(f"Mound: surface energy cost: {e_surface * EV_PER_UNIT:.1f} eV")
print(f"Mound: total energy change: {(e_elastic + e_surface) * EV_PER_UNIT:.1f} eV")
print(f"Stray mean shear {1e3 * stray:.0f} MPa on a {wafer * 1e-6:.1f} mm wafer shifts the surface by: {shift:.2f} nm")
print(f"FEM wavelength for the checks below: {wave_test:.0f} nm")
print(f"FEM / small-slope energy at slope 0.1: {ratio[0.1]:.4f}")
print(f"FEM / small-slope energy at slope 0.2: {ratio[0.2]:.4f}")
print(f"FEM / small-slope energy, slope to zero: {ratio_limit:.4f}")
print(f"Buffer stiffer by {100 * (stiffer - 1):.0f} % changes relaxation energy by: {100 * (ratio_buffer - 1):.2f} %")
print(f"Surface stress {surface_stress:.0f} N/m (rough) changes relaxation energy by: {100 * stress_effect:.2f} %")
print(f"Softening by {100 * softening:.0f} % (rough, hot growth) moves [100] neutral wavelength to: {lam_soft:.1f} nm")
print(f"Burgers vector for dislocation estimate (rough): {burgers:.1f} nm")
print(f"Film thickness above which misfit dislocations pay (rough): {h_disl:.1f} nm")
print("all tests passed")
```

It prints:

```
Input C11, C12, C44 (rough Ge): 130, 50, 67 GPa
Input misfit strain: -1.0 %
Input surface energy (rough): 1.0 J/m^2
Input film thickness: 30 nm
Input mound height, Gaussian width, cell side: 5, 60, 600 nm
Grid points per side: 45
Biaxial modulus: 141.54 GPa
Film stress sigma0: -1.4154 GPa
Stiffness eigenvalues: 80.0, 80.0, 134.0, 134.0, 134.0, 230.0 GPa
Longitudinal compliance g along [100]: 0.015331 1/GPa
Longitudinal compliance g along [110]: 0.013550 1/GPa
Isotropic (Voigt) shear modulus, Poisson ratio: 56.20 GPa, 0.2055
Isotropic (Voigt) compliance (1-nu)/mu: 0.014138 1/GPa
Neutral wavelength along [100]: 204.6 nm
Neutral wavelength along [110]: 231.5 nm
FEM total energy at 0.80 and 1.25 neutral wavelengths, slope 0.1: 5.049e-04, -6.148e-04 J/m^2
Stored energy by quadrature / half work of traction: 1.0000000000
Hidden case (mu=1, lambda=-0.75): lowest eigenvalue of C -0.250, of |k|G 0.500 (model units)
Open case (mu=1, lambda=-1.50): lowest eigenvalue of C -2.500, of |k|G -1.500 (model units)
Square lattice sum of 1/R^3: 9.0336
FFT energy / isolated-mound energy (test mound): 0.98920
FFT energy / (isolated + image) energy: 0.99963
Mound: largest slope on grid: 0.0505
Mound: largest traction: 71.5 MPa
Mound: size of mean traction: 2.2e-16 MPa
Mound: lowest eigenvalue of |k|G over 2024 modes: 0.008992 1/GPa
Mound: apex strain relief along x: 0.1063 %
Mound: relief as share of misfit: 10.6 %
Mound: apex rise relative to cell corner: 0.0384 nm
Mound: elastic relaxation energy: -371.2 eV
Mound: surface energy cost: 245.1 eV
Mound: total energy change: -126.1 eV
Stray mean shear 1 MPa on a 0.5 mm wafer shifts the surface by: 7.46 nm
FEM wavelength for the checks below: 240 nm
FEM / small-slope energy at slope 0.1: 0.9952
FEM / small-slope energy at slope 0.2: 0.9815
FEM / small-slope energy, slope to zero: 0.9998
Buffer stiffer by 7 % changes relaxation energy by: -1.41 %
Surface stress 1 N/m (rough) changes relaxation energy by: -1.31 %
Softening by 5 % (rough, hot growth) moves [100] neutral wavelength to: 215.3 nm
Burgers vector for dislocation estimate (rough): 0.4 nm
Film thickness above which misfit dislocations pay (rough): 13.7 nm
all tests passed
```
